# Memristor with Joglekar window at p = 1: logistic state, unreachable boundaries: verification in Python

```python
"""
Result under test: linear ionic drift with the Joglekar window, p = 1,
    dx/dt = (mobility*R_on/D^2) * i(t) * [1 - (2x-1)^2],  0 < x(0) < 1,
gives x = 1/(1 + ((1-x0)/x0)*exp(-q/q_c)), q_c = D^2/(4*mobility*R_on),
so neither x = 0 nor x = 1 is reached at finite charge.
x: filament length / oxide thickness D; q: net transferred charge;
R_on, R_off: resistance with the filament complete or absent.
Internal units are SI. Material parameters are rough, typical of TiO2.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, simpson
from scipy.linalg import solve_banded

e, k_B, h, m_e = const.e, const.k, const.h, const.m_e
hbar = const.hbar

# Rough parameters of a self-heated filament in titanium dioxide
D = 10e-9
radius = 5e-9
R_on, R_off = 1e3, 5e3
mobility = 1e-13            # m^2/(V s), at T_op
T_op, T_amb = 600.0, 300.0
kappa = 3.0                 # thermal conductivity, W/(m K)
E_act = 1.0 * e             # vacancy hopping barrier
hop = 0.3e-9
attempt = 1e13
z_ion = 2
barrier = 1.0 * e           # electron tunnelling barrier
vacancy_density = 1e27      # 1/m^3
x0, x_target = 0.2, 0.8

area = np.pi * radius**2
rate_per_charge = mobility * R_on / D**2
q_c = D**2 / (4 * mobility * R_on)


def window(x, p=1):
    return 1 - (2 * x - 1)**(2 * p)


def logistic_state(q, start):
    return 1 / (1 + (1 - start) / start * np.exp(-q / q_c))


def charge_needed(start, end):
    return q_c * np.log(end * (1 - start) / (start * (1 - end)))


def memristance(x):
    return R_on * x + R_off * (1 - x)


# The p = 1 window factorizes
xs = sp.symbols("x")
assert sp.expand(1 - (2 * xs - 1)**2 - 4 * xs * (1 - xs)) == 0

# Time integration under prescribed currents, against the logistic of charge
waveforms = [
    lambda t: 2e-4 * np.sin(2 * np.pi * t / 0.02),
    lambda t: 3e-4 * np.exp(-t / 0.005) * np.cos(2 * np.pi * t / 0.008),
    lambda t: -1e-4 + 0.0 * t,
]
times = np.linspace(0, 0.02, 2001)
worst_state_error = 0.0
for current in waveforms:
    for start in (0.05, 0.2, 0.7):
        run = solve_ivp(
            lambda t, y: [rate_per_charge * current(t) * window(y[0])],
            (0, 0.02), [start], t_eval=times, method="DOP853",
            rtol=1e-10, atol=1e-13, max_step=2e-4)
        x_run = run.y[0]
        for index in (500, 1300, 2000):
            q = quad(current, 0, times[index], epsabs=1e-15)[0]
            error = abs(x_run[index] - logistic_state(q, start))
            worst_state_error = max(worst_state_error, error)
        # Integrating-factor identities that keep x and 1-x positive
        drive = current(times) / q_c
        grow = simpson(drive * (1 - x_run), x=times)
        shrink = simpson(drive * x_run, x=times)
        assert abs(x_run[-1] / (start * np.exp(grow)) - 1) < 1e-6
        assert abs((1 - x_run[-1]) / ((1 - start) * np.exp(-shrink)) - 1) < 1e-6
    if current is waveforms[0]:
        # zero net charge restores the starting state
        assert abs(x_run[-1] - start) < 1e-7
assert worst_state_error < 1e-7

# Voltage drive: state, flux-charge relation and bound on charge


def voltage(t):
    return 0.4 * np.sin(2 * np.pi * t / 0.01)


def flux_of_charge(q, start):
    log_term = np.log(1 - start + start * np.exp(q / q_c))
    return R_off * q - (R_off - R_on) * q_c * log_term


def voltage_driven(t, y):
    i = voltage(t) / memristance(y[0])
    return [rate_per_charge * i * window(y[0]), i / q_c]


check_times = np.array([0.002, 0.005, 0.0085])
run = solve_ivp(voltage_driven, (0, 0.0085), [x0, 0.0], t_eval=check_times,
                method="DOP853", rtol=1e-10, atol=1e-13, max_step=1e-4)
for t, x_now, s_now in zip(check_times, run.y[0], run.y[1]):
    q = s_now * q_c
    flux = quad(voltage, 0, t)[0]
    abs_flux = quad(lambda u: abs(voltage(u)), 0, t, points=[0.005])[0]
    assert abs(x_now - logistic_state(q, x0)) < 1e-7
    assert abs(flux - flux_of_charge(q, x0)) < 1e-6 * abs_flux
    assert abs(q) <= abs_flux / R_on

# Charge to reach a target, by quadrature of the drift law
targets = [0.03, 0.5, 0.8, 0.9, 0.97, 0.99, 0.999]
for target in targets:
    direct = quad(lambda x: 1 / window(x), x0, target)[0] / rate_per_charge
    assert abs(direct / charge_needed(x0, target) - 1) < 1e-7

# Distance to the upper boundary stays positive far into the tail
tail = solve_ivp(lambda s, u: -u * (1 - u), (0, 50), [1 - x0],
                 method="DOP853", rtol=1e-11, atol=1e-40)
tail_formula = 1 / (1 + x0 / (1 - x0) * np.exp(50.0))
assert np.all(tail.y[0] > 0)
assert abs(tail.y[0, -1] / tail_formula - 1) < 1e-6

# Every power p gives a logarithmic divergence, with tail rate 4p
mp.mp.dps = 30
for p in (1, 2, 5):
    step = mp.quad(
        lambda y: mp.exp(-y) / (1 - (1 - 2 * mp.exp(-y))**(2 * p)),
        [mp.log(10**6), mp.log(10**9)])
    assert abs(step * 4 * p / mp.log(1000) - 1) < 1e-5

# Without a window the boundary is reached at finite charge
q_no_window = 4 * q_c * (1 - x0)
hit = solve_ivp(lambda s, y: [rate_per_charge * q_c], (0, q_no_window / q_c),
                [x0], rtol=1e-10, atol=1e-12)
assert abs(hit.y[0, -1] - 1) < 1e-9

# Double precision rounds the state to exactly 1 at a finite charge
scan = np.arange(0, 60, 0.01) * q_c
q_rounding = scan[np.argmax(logistic_state(scan, x0) == 1.0)]
assert q_rounding > 0

# Front heating, ends at ambient temperature, against finite differences
power = (T_op - T_amb) * 8 * kappa * area / D


def front_temperature(x):
    return T_amb + power * D * x * (1 - x) / (2 * kappa * area)


def heat_profile(x, n=500):
    node = int(round(x * n))
    i_squared = power / memristance(x)
    source = np.full(n + 1, i_squared * R_off / D)
    source[:node] = i_squared * R_on / D
    source[node] = i_squared * (R_on + R_off) / (2 * D)
    bands = np.ones((3, n - 1))
    bands[1] = -2
    rhs = -source[1:-1] * (D / n)**2 / (kappa * area)
    rise = solve_banded((1, 1), bands, rhs)
    return T_amb + rise[node - 1], T_amb + rise.max()


hottest = 0.0
for x in (0.2, 0.4, 0.5, 0.6, 0.8):
    at_front, peak = heat_profile(x)
    hottest = max(hottest, peak)
    assert abs(at_front - front_temperature(x)) < 1e-5


def mobility_ratio(T):
    return T_op / T * np.exp(-E_act / k_B * (1 / T - 1 / T_op))


# Switching at constant power
q_set = charge_needed(x0, x_target)
t_set = quad(lambda q: np.sqrt(memristance(logistic_state(q, x0)) / power),
             0, q_set, epsabs=1e-14)[0]


def power_driven(t, y):
    i = np.sqrt(power / memristance(y[0]))
    return [rate_per_charge * i * window(y[0]), i / q_c]


run = solve_ivp(power_driven, (0, t_set), [x0, 0.0], method="DOP853",
                rtol=1e-10, atol=1e-12)
assert abs(run.y[0, -1] - x_target) < 1e-6
assert abs(run.y[1, -1] * q_c / q_set - 1) < 1e-6
i_start = np.sqrt(power / memristance(x0))
i_mid = np.sqrt(power / memristance(0.5))
i_end = np.sqrt(power / memristance(x_target))
flux_set = quad(lambda t: np.sqrt(power * memristance(
    np.interp(t, run.t, run.y[0]))), 0, t_set, limit=200)[0]
# tolerance set by linear interpolation between the integrator's steps
assert abs(flux_set / flux_of_charge(q_set, x0) - 1) < 2e-2

# Charge when the mobility follows the front temperature
q_heated = quad(lambda x: q_c / (x * (1 - x))
                / mobility_ratio(front_temperature(x)), x0, x_target)[0]
assert q_heated > q_set
heated_tail = quad(lambda y: 1 / ((1 - np.exp(-y)) * mobility_ratio(
    front_temperature(np.exp(-y)))), np.log(1e6), np.log(1e9))[0]
cold_tail = np.log(1000) / mobility_ratio(T_amb)
assert abs(heated_tail / cold_tail - 1) < 1e-3

# Tunnelling through a gap of one hop length, summed over transverse modes
decay = np.sqrt(2 * m_e * barrier) / hbar
exponent = 2 * decay * hop
G_tunnel = (area * e**2 / (np.pi * h) * np.exp(-exponent)
            * (exponent + 1) / (4 * hop**2))
mode_sum = quad(lambda v: v * np.exp(-2 * np.sqrt((decay * hop)**2 + v**2)),
                0, 40)[0] / hop**2
G_direct = 2 * e**2 / h * area / (2 * np.pi) * mode_sum
assert abs(G_tunnel / G_direct - 1) < 1e-6
R_gap = R_off * hop / D

# Other neglected effects
thermal_voltage = k_B * T_op / (z_ion * e)
diffusion_ratio = thermal_voltage / (R_on * i_mid * 0.5)
gap_field = R_off * i_end / D
hop_argument = z_ion * e * hop * gap_field / (2 * k_B * T_op)
hop_factor = np.sinh(hop_argument) / hop_argument
mobility_hop = (z_ion * e * hop**2 * attempt / (k_B * T_op)
                * np.exp(-E_act / (k_B * T_op)))
D_amb = mobility * mobility_ratio(T_amb) * k_B * T_amb / (z_ion * e)
ionic_charge = z_ion * e * vacancy_density * area * D


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Oxide thickness D", D * 1e9, "nm")
show("Filament radius", radius * 1e9, "nm")
show("R_on", R_on / 1e3, "kohm")
show("R_off", R_off / 1e3, "kohm")
show("Filament resistivity", R_on * area / D * 100, "ohm cm", ".3g")
show("Vacancy mobility at T_op", mobility * 1e4, "cm2/Vs")
show("Mobility from hopping estimate", mobility_hop * 1e4, "cm2/Vs", ".2g")
show("T_op", T_op, "K")
show("Ambient temperature", T_amb, "K")
show("Thermal conductivity", kappa, "W/(m K)")
show("Hopping barrier", E_act / e, "eV")
show("Hop length", hop * 1e9, "nm")
show("Attempt frequency", attempt, "1/s")
show("Initial state x0", x0)
show("Characteristic charge q_c", q_c * 1e6, "uC")
for target in targets:
    show(f"Charge from x0 to x={target}",
         charge_needed(x0, target) * 1e6, "uC")
for microcoulomb in (1, 2, 5):
    show(f"1-x after {microcoulomb} uC",
         1 / (1 + x0 / (1 - x0) * np.exp(microcoulomb * 1e-6 / q_c)))
show("Charge to boundary without window", q_no_window * 1e6, "uC")
show("Logistic x at that charge", logistic_state(q_no_window, x0))
show("Charge where stored x rounds to 1", q_rounding * 1e6, "uC", ".3g")
show("Largest state error, current drives", worst_state_error, "", ".1e")
show("Constant power", power * 1e6, "uW")
show("Time from x=0.2 to x=0.8", t_set * 1e3, "ms")
show("Flux from x=0.2 to x=0.8", flux_of_charge(q_set, x0) * 1e3, "mV s")
show("Current at x=0.2", i_start * 1e6, "uA")
show("Current at x=0.8", i_end * 1e6, "uA")
show("Voltage at x=0.2", i_start * memristance(x0), "V", ".3f")
show("Voltage at x=0.8", i_end * memristance(x_target), "V", ".3f")
show("Front temperature at x=0.2 and 0.8", front_temperature(x0), "K")
show("Hottest point among sampled states", hottest, "K")
show("Mobility at x=0.2 / mobility at T_op",
     mobility_ratio(front_temperature(x0)), "", ".2g")
show("Charge 0.2 to 0.8, heated-front mobility", q_heated * 1e6, "uC", ".3g")
show("Diffusion / drift at x=0.5", diffusion_ratio, "", ".2g")
show("Diffusion time over D at ambient", D**2 / D_amb / 86400, "days", ".2g")
show("Field in filament at x=0.8", R_on * i_end / D / 1e8, "MV/cm", ".3g")
show("Field in gap at x=0.8", gap_field / 1e8, "MV/cm", ".3g")
show("Nonlinear hopping factor in gap field at T_op", hop_factor, "", ".3f")
show("Tunnelling barrier", barrier / e, "eV")
show("Tunnel resistance, one-hop gap", 1 / G_tunnel / 1e3, "kohm", ".2g")
show("Ohmic resistance, one-hop gap", R_gap / 1e3, "kohm", ".2g")
show("Vacancy density", vacancy_density / 1e6, "1/cm3")
show("Ionic charge in full filament", ionic_charge * 1e6, "uC", ".2g")
show("Ionic charge / q_c", ionic_charge / q_c, "", ".1e")
print("all assertions hold")
```

Output:

```
Oxide thickness D: 10 nm
Filament radius: 5 nm
R_on: 1 kohm
R_off: 5 kohm
Filament resistivity: 0.000785 ohm cm
Vacancy mobility at T_op: 1e-09 cm2/Vs
Mobility from hopping estimate: 1.4e-09 cm2/Vs
T_op: 600 K
Ambient temperature: 300 K
Thermal conductivity: 3 W/(m K)
Hopping barrier: 1 eV
Hop length: 0.3 nm
Attempt frequency: 1e+13 1/s
Initial state x0: 0.2
Characteristic charge q_c: 0.25 uC
Charge from x0 to x=0.03: -0.5225 uC
Charge from x0 to x=0.5: 0.3466 uC
Charge from x0 to x=0.8: 0.6931 uC
Charge from x0 to x=0.9: 0.8959 uC
Charge from x0 to x=0.97: 1.216 uC
Charge from x0 to x=0.99: 1.495 uC
Charge from x0 to x=0.999: 2.073 uC
1-x after 1 uC: 0.06826
1-x after 2 uC: 0.00134
1-x after 5 uC: 8.245e-09
Charge to boundary without window: 0.8 uC
Logistic x at that charge: 0.8598
Charge where stored x rounds to 1: 9.53 uC
Largest state error, current drives: 4.7e-13
Constant power: 56.55 uW
Time from x=0.2 to x=0.8: 5.01 ms
Flux from x=0.2 to x=0.8: 2.079 mV s
Current at x=0.2: 116 uA
Current at x=0.8: 177.2 uA
Voltage at x=0.2: 0.487 V
Voltage at x=0.8: 0.319 V
Front temperature at x=0.2 and 0.8: 492 K
Hottest point among sampled states: 635.5 K
Mobility at x=0.2 / mobility at T_op: 0.017
Charge 0.2 to 0.8, heated-front mobility: 6.21 uC
Diffusion / drift at x=0.5: 0.38
Diffusion time over D at ambient: 1.1e+02 days
Field in filament at x=0.8: 0.177 MV/cm
Field in gap at x=0.8: 0.886 MV/cm
Nonlinear hopping factor in gap field at T_op: 1.045
Tunnelling barrier: 1 eV
Tunnel resistance, one-hop gap: 2 kohm
Ohmic resistance, one-hop gap: 0.15 kohm
Vacancy density: 1e+21 1/cm3
Ionic charge in full filament: 2.5e-10 uC
Ionic charge / q_c: 1.0e-09
all assertions hold
```
